Dear colleague,

You asked whether the way in which a closed cell of carbonated wafer-rinse water is filled can change its final speciation. Here is a model of the cell as a problem with numbers, followed by its solution.

\textbf{Problem.} A rigid cell without headspace holds 500 cm$^3$ of water at 298 K. Temperature and volume stay fixed, and no matter enters or leaves. Write $a,b,d,h,w$ for the concentrations of dissolved CO$_2$, HCO$_3^-$, CO$_3^{2-}$, H$^+$ and OH$^-$. Just after filling, $a=$ 1, $b=$ 0.2, $d=$ 0.1, $h=$ 10⁻⁷ and $w=$ 0.1, all in mol/m$^3$. An inert cation M$^+$ of concentration $m$ makes the water neutral. Four reversible steps run:
\begin{align}
&1:\ \mathrm{CO_2+H_2O\rightleftharpoons H^++HCO_3^-}, &
&2:\ \mathrm{HCO_3^-\rightleftharpoons H^++CO_3^{2-}},\nonumber\\
&3:\ \mathrm{H_2O\rightleftharpoons H^++OH^-}, &
&4:\ \mathrm{CO_2+OH^-\rightleftharpoons HCO_3^-}.\nonumber
\end{align}
The equilibrium constants are assumed: $K_1=hb/a=$ 4 × 10⁻⁴ mol/m$^3$, $K_2=hd/b=$ 5 × 10⁻⁸ mol/m$^3$ and $K_w=hw=$ 10⁻⁸ mol$^2$/m$^6$. The forward rate constants of steps 1 and 4 are assumed too: $k_1=$ 0.04 s$^{-1}$ and $k_4=$ 10 m$^3$/(mol s). Those of steps 2 and 3, $k_2$ and $k_3$, are positive but otherwise free.

(a) Find the equilibrium composition. (b) Find the Helmholtz free energy $F$ lost on the way to it, and the initial $dF/dt$. (c) Can another filling with the same $T$, $V$, $m$ and total carbon end elsewhere?

\textbf{Rates.} I take mass-action kinetics, ideal solutes and water of constant chemical potential. Detailed balance fixes the reverse constants, so the rates per volume are
\begin{align}
r_1^+&=k_1a, & r_1^-&=\frac{k_1}{K_1}hb, &
r_2^+&=k_2b, & r_2^-&=\frac{k_2}{K_2}hd,\nonumber\\
r_3^+&=k_3, & r_3^-&=\frac{k_3}{K_w}hw, &
r_4^+&=k_4aw, & r_4^-&=\frac{k_4K_w}{K_1}b.
\end{align}

\textbf{The free energy.} Each solute has $\mu_i=\mu_i^\circ+RT\ln(c_i/c^\circ)$, with $c^\circ=1$ mol/m$^3$. Choose the reference potential of oxygen so that water has $\mu=0$; since the cell's oxygen content is fixed, this shifts $F$ by a constant. Up to a constant, then,
\begin{equation}
F=V\sum_i c_i(\mu_i-RT),\qquad \frac{\partial F}{\partial c_i}=V\mu_i ,
\end{equation}
where $i$ runs over the five reacting solutes. Let $c^*$ be a positive composition at which all four steps balance, with the same total carbon and the same $m$ as $c$. Inserting $\mu_i=\mu_i^*+RT\ln(c_i/c_i^*)$ gives
\begin{equation}
F-F^*=V\sum_i\mu_i^*(c_i-c_i^*)+RTV\sum_i\Bigl[c_i\ln\frac{c_i}{c_i^*}-c_i+c_i^*\Bigr].
\end{equation}
Five concentrations under two constraints, carbon and charge, leave three free directions, and the independent steps 1, 2 and 3 span them. So $c-c^*$ is a combination of reaction vectors. Along each of these the sum of $\mu_i^*$, weighted by the stoichiometric numbers, is zero. The first sum vanishes, and
\begin{equation}
F-F^*=RTV\sum_i\phi_i,\qquad \phi_i=c_i\ln\frac{c_i}{c_i^*}-c_i+c_i^* .
\label{eq:F}
\end{equation}
Because $\partial^2\phi_i/\partial c_i^2=1/c_i>0$, $F$ is strictly convex.

\textbf{Its decrease.} Let $\nu_{ij}$ be the stoichiometric number of solute $i$ in step $j$, positive for products. The rates above obey $\sum_i\nu_{ij}\mu_i=-RT\ln(r_j^+/r_j^-)$. For step 1, for example, $r_1^+/r_1^-=K_1a/(hb)$. With $dc_i/dt=\sum_j\nu_{ij}(r_j^+-r_j^-)$ this gives
\begin{equation}
\frac{dF}{dt}=-RTV\sum_j(r_j^+-r_j^-)\ln\frac{r_j^+}{r_j^-}\le 0 .
\label{eq:D}
\end{equation}
The logarithm increases, so no term of the sum is negative, and the sum is zero exactly when every step balances.

\textbf{One equilibrium.} Fix $m$ and a positive total carbon $c_T=a+b+d$ such that some positive composition fits them. On the non-negative compositions that fit, $F$ is continuous and grows faster than linearly at large $c_i$, so it has a minimum. The minimum is not at a vanishing concentration: a move from there towards a positive composition starts with slope $-\infty$, from $\ln c_i$. At the positive minimum $F$ is stationary along each reaction vector, so every step balances. Conversely, any positive steady state has $dF/dt=0$. Every step then balances, $F$ is stationary, and by strict convexity the state is that same minimum. Thus there is one positive equilibrium $c^*$. Since $F-F^*$ is positive and falls at every other positive composition, Lyapunov's theorem makes $c^*$ asymptotically stable at fixed $c_T$ and $m$.

Your cell also reaches it. Each loss rate is proportional to the concentration that it consumes, so positive concentrations stay positive. They stay bounded because $F$ does not rise. The limit set of such a trajectory is invariant, so a concentration that vanishes there cannot have a positive production rate. Step 3 produces H$^+$ and OH$^-$, hence $h,w>0$ there. Steps 1 and 2 then link CO$_2$, HCO$_3^-$ and CO$_3^{2-}$ in both directions. If some of these three vanished, one of them would be produced from a neighbour that is present. None vanishes, then. On the limit set $F$ is constant, so $dF/dt=0$, and the set is $c^*$.

\textbf{(a) Composition.} The filling has $c_T=$ 1.30 mol/m$^3$ and $m=b+2d+w-h=$ 0.500 mol/m$^3$. The equilibrium constants give
\begin{equation}
a^*=\frac{c_Th^2}{s},\quad b^*=\frac{c_TK_1h}{s},\quad d^*=\frac{c_TK_1K_2}{s},\quad w^*=\frac{K_w}{h},\quad s=h^2+K_1h+K_1K_2,
\end{equation}
with $h=h^*$, and neutrality requires
\begin{equation}
m+h=\frac{K_w}{h}+c_T\,\frac{K_1h+2K_1K_2}{h^2+K_1h+K_1K_2}.
\end{equation}
Every positive root is a positive equilibrium with the given $c_T$ and $m$, so there is one root. Solved numerically, it gives the third column below; the last column is $\phi_i$ at the start. All entries are in mol/m$^3$.

\begin{center}
\begin{tabular}{llll}
Solute & start & equilibrium & $\phi_i$ \\
\hline
CO$_2$ & 1 & 0.799 & 0.0233 \\
HCO$_3^-$ & 0.2 & 0.501 & 0.117 \\
CO$_3^{2-}$ & 0.1 & 3.92 × 10⁻⁵ & 0.685 \\
H$^+$ & 10⁻⁷ & 6.39 × 10⁻⁴ & 6.38 × 10⁻⁴ \\
OH$^-$ & 0.1 & 1.57 × 10⁻⁵ & 0.776
\end{tabular}
\end{center}

\textbf{(b) Free energy.} The $\phi_i$ add up to 1.60 mol/m$^3$, and $RTV=$ 1.24 J m$^3$/mol. By (\ref{eq:F}) the cell loses
\begin{equation}
F_0-F^*=RTV\sum_i\phi_i=1.98\ \mathrm{J}.
\end{equation}
At the start $hd/b=K_2$ and $hw=K_w$, so steps 2 and 3 balance and drop out of (\ref{eq:D}), whatever $k_2$ and $k_3$ are. The other two have, in mol/(m$^3$ s), $r_1^+=$ 0.0400, $r_1^-=$ 2.00 × 10⁻⁶, $r_4^+=$ 1.00 and $r_4^-=$ 5.00 × 10⁻⁵. Both have the same $\ln(r^+/r^-)=$ 9.90, because step 4 is step 1 minus the balanced step 3. Hence
\begin{equation}
\left.\frac{dF}{dt}\right|_0=-RTV\,(r_1^+-r_1^-+r_4^+-r_4^-)\ln\frac{r_1^+}{r_1^-}=-12.8\ \mathrm{W}.
\end{equation}

\textbf{(c) Another filling.} No. In this model any positive filling with the same $T$, $V$, $m$ and $c_T$ ends at the equilibrium column of the table. A different start can change the free energy lost and the path, but not the final speciation.